Why device errors can stop a Hopfield crossbar from settling

**Definitions and conventions**

A Hopfield network has N neurons, each in a state s_i = +1 or −1. Neuron i receives the field

u_i = Σ_j w_ij s_j + h_i,

where w_ij is the coupling from neuron j into neuron i, h_i is a fixed bias, and w_ii = 0. Updates are asynchronous: one neuron at a time is set to

s_i ← sgn(u_i).

Exact ties, u_i = 0, are excluded. A neuron is unstable if its next update would flip it, that is, if s_i u_i < 0. The network has settled when no neuron is unstable. Every neuron is assumed to be visited again and again.

In the crossbar considered here, each coupling is the difference of two cell conductances:

w_ij = G⁺_ij − G⁻_ij.

Neuron j drives both cells with the voltage V s_j, and the two currents are subtracted. With h_i = 0 the result is V u_i, and a comparator takes its sign. Weights, biases and fields are therefore conductances, in µS. The couplings w_ij and w_ji are reciprocal. They are meant to be equal, but they are stored in different cells and acquire different errors. Until the section on neglected effects, the conductances are static and the decisions noiseless.

**Why symmetric couplings settle**

Split the weights into a symmetric and an antisymmetric part:

S_ij = (w_ij + w_ji)/2,  A_ij = (w_ij − w_ji)/2.

Define the energy function

E = −½ Σ_ij S_ij s_i s_j − Σ_i h_i s_i.

It also has the unit µS; it is a bookkeeping function, not energy stored in the circuit.

Let neuron i flip while the others stay fixed. In the double sum, s_i appears once as the first factor and once as the second. Because S_ij = S_ji, the two contributions are equal and cancel the factor ½. The part of E that contains s_i is therefore

−s_i (Σ_j S_ij s_j + h_i).

Since w_ij = S_ij + A_ij, the bracket equals u_i − a_i, with

a_i = Σ_j A_ij s_j.

Neither u_i nor a_i changes during the flip, because w_ii = 0. Hence

ΔE = −Δs_i (u_i − a_i).

The new state is sgn(u_i) and the old one was −sgn(u_i), so Δs_i = 2 sgn(u_i) and Δs_i u_i = 2|u_i|. This gives

ΔE = −2|u_i| + Δs_i a_i.

If the couplings are symmetric, a_i = 0 and every flip lowers E by 2|u_i|. No state can then recur after a flip. There are 2^N states, so the flips must end. After the last one, every neuron is visited without flipping, and the network has settled.

Device errors make a_i nonzero. Since |Δs_i| = 2,

ΔE ≤ −2(|u_i| − |a_i|).

If |a_i| < |u_i| at every possible flip, E still falls each time and settling remains guaranteed. If the condition fails somewhere, E may rise there and the proof is lost. That alone does not show that the network fails to settle. A pair of neurons shows when it does.

**Two neurons that cannot settle**

Take h_1 = h_2 = 0 and w12 > 0 > w21. The update rules become

s_1 ← sgn(w12 s_2) = s_2,
s_2 ← sgn(w21 s_1) = −s_1.

Neuron 1 copies neuron 2, while neuron 2 opposes neuron 1. Start from (s_1, s_2) = (+,+) and update neuron 2 first:

neuron 2 opposes s_1 = +: (+,+) → (+,−)
neuron 1 copies s_2 = −: (+,−) → (−,−)
neuron 2 opposes s_1 = −: (−,−) → (−,+)
neuron 1 copies s_2 = +: (−,+) → (+,+)

All four states have been visited, and the next update again belongs to neuron 2. The sequence repeats for ever.

The start and the order do not matter. Neuron 1 is content when s_1 = s_2, and neuron 2 when s_1 = −s_2. In any state one of these holds and the other fails, so exactly one neuron is unstable. If the first update happens to visit the contented neuron, nothing changes; the next update visits the unstable one. From then on, every alternating update produces a flip.

A random order does not help. Updates of the contented neuron are idle, and the next flip is still the next step of the same loop. If each update picks either neuron with probability ½, a flip takes two updates on average, and the loop takes eight instead of four. With w12 < 0 < w21 the neurons exchange roles and the loop runs in the opposite direction.

No other choice of energy function can repair this. A function of the state must return to its old value when the state returns, so it cannot fall at all four flips. The sum of Δs_i u_i around the loop measures the conflict. In the order listed above, the four terms are

(−2)(w21) + (−2)(−w12) + (+2)(−w21) + (+2)(w12) = 4(w12 − w21).

For symmetric weights and no bias, each Δs_i u_i would equal −ΔE, and the sum would vanish. Here all four terms are positive. Each neuron moves with its own field, yet the pair ends where it began.

**Bias, and errors of magnitude alone**

With biases, the fields of the pair are

u_1 = w12 s_2 + h_1,  u_2 = w21 s_1 + h_2.

If |h_1| > |w12|, then u_1 has the sign of h_1 whatever neuron 2 does. Neuron 1 is pinned after its first update, u_2 is then constant, and neuron 2 settles too. The same argument holds with the neurons exchanged.

If neither neuron is pinned, the couplings decide the signs. A settled state must satisfy

s_1 = sgn(w12) s_2 and s_2 = sgn(w21) s_1.

Inserting the second condition into the first gives

s_1 = sgn(w12 w21) s_1,

which is possible only for w12 w21 > 0. In that case the two conditions are the same, and the first update that satisfies one satisfies both. For w12 w21 < 0 exactly one condition holds in each state, and the pair cycles. Thus a static pair fails to settle exactly when

w12 w21 < 0, |h_1| < |w12| and |h_2| < |w21|.

Unequal magnitudes are therefore harmless for a pair as long as the signs agree. The damaging error is one that carries a single member of the pair through zero.

In a larger array, neurons that stay fixed add their fields to h_1 and h_2. An opposite-sign pair can thus be held still by strong input from its surroundings, and it is most exposed when that input nearly cancels.

**Larger arrays can fail without a sign reversal**

With three neurons, errors of magnitude can be enough. Consider, in arbitrary units and without bias,

u_1 = s_2 − 3s_3,
u_2 = 3s_1 + s_3,
u_3 = −s_1 + 3s_2.

The reciprocal couplings are (1, 3), (−3, −1) and (1, 3): the signs agree in every pair, but the sizes do not. In each field the coefficient 3 outweighs the coefficient 1, so a settled state would need

s_1 = −s_3, s_2 = s_1, s_3 = s_2.

The last two give s_3 = s_1, and the first then gives s_1 = −s_1. No settled state exists. The symmetric part of these couplings, (2, −2, 2), is a frustrated triangle in which fields cancel exactly, so arbitrarily small errors of this pattern already suffice. A target without such cancellations needs errors comparable to its smallest fields. Checking reciprocal signs is sufficient for an isolated unbiased pair, but not for an array.

The typical size of the disturbance a_i follows from the cell errors. Let each cell have an independent error of standard deviation σ. A weight contains two cells, so its error has variance 2σ². For equal targets, A_ij is half the difference of two such errors, with variance (2σ² + 2σ²)/4 = σ². For a state chosen independently of the errors, a_i is a sum of N − 1 independent terms and has standard deviation

σ√(N − 1).

With σ = 3 µS and N = 100 this is about 30 µS. Flips with |u_i| well above this value usually lower E; flips with smaller fields may raise it.

**How likely is an opposite-sign pair?**

Let both target weights equal w, and let the cell errors be Gaussian with zero mean. Each programmed weight has standard deviation √2 σ. With Φ the cumulative normal distribution,

P(w_ij > 0) = Φ(z),  z = w/(√2 σ).

Opposite signs arise in two ways, depending on which weight is negative. Since the errors are independent,

P = 2 Φ(z) Φ(−z).

For w → 0 this tends to ½: the signs are two coin tosses. For large z it approaches 2Φ(−z), because one of two weights must suffer a rare large error.

For σ = 3 µS and w = 2 µS, z = 2/(1.414 × 3) = 0.47 and P = 2 × 0.681 × 0.319 = 0.434. With σ held fixed, P falls to 0.21 at 5 µS, 0.018 at 10 µS and 2.4 × 10⁻⁶ at 20 µS. As a check, cell errors were drawn at random and each resulting pair was run through the alternating updates. The fraction that kept flipping was 0.434 at 2 µS and 0.212 at 5 µS.

An array of 100 neurons has 100 × 99/2 = 4950 pairs. If all targets had magnitude 10 µS, about 4950 × 0.01825 ≈ 90 pairs would have opposite signs; at 20 µS the expected number would be about 0.01. The last figure relies on the far Gaussian tail, so a few badly programmed cells could dominate it. These counts do not say whether the array settles: most such pairs may be held still by the fields of the other neurons.

**A worked pair of HfO2 cells**

Take filamentary HfO2 resistive cells near 50 µS, read at 0.20 V. Both couplings have the target 51.0 − 49.0 = +2.0 µS. Suppose programming gives

w12 = 52.5 − 48.0 = +4.5 µS,
w21 = 48.5 − 51.5 = −3.0 µS.

The four cell errors are +1.5, −1.0, −2.5 and +2.5 µS, all smaller than σ = 3.0 µS. No cell is an outlier; the sign reversal comes from subtracting two large, nearly equal conductances.

From (+,+), neuron 2 receives 0.20 V × (−3.0 µS) = −0.60 µA and flips. Neuron 1 then receives 0.20 V × (−4.5 µS) = −0.90 µA and flips. The next two currents are +0.60 and +0.90 µA, and the pair is back at (+,+). At 10 ns per update, the loop takes 40 ns.

The symmetric coupling is S12 = (4.5 − 3.0)/2 = 0.75 µS, so E = −0.75 s_1 s_2 µS. It alternates between −0.75 and +0.75 µS. The flip formula shows which neuron is responsible. The antisymmetric part is A12 = (4.5 + 3.0)/2 = 3.75 µS, so |a_1| = |a_2| = 3.75 µS. For neuron 1 this is below |u_1| = 4.5 µS, and its flips lower E by 2(4.5 − 3.75) = 1.5 µS. For neuron 2 it exceeds |u_2| = 3.0 µS, and its flips raise E by the same amount. The loop sum is 4(4.5 + 3.0) = 30 µS.

**What the static model leaves out**

The following inputs are rough assumptions, applied to neuron 2, whose coupling is the weaker.

Fast noise is small for an isolated pair, where only two cells feed the comparator. At 300 K and 50 MHz bandwidth, thermal noise is about 9 nA and full shot noise about 18 nA, against a signal of 600 nA. With Gaussian noise of this size, wrong decisions practically never occur. If one did, it would delay or reverse a step of the loop, but create no settled state. The noise grows as the square root of the number of cells on the line: with 198 such cells, as in an array of 100 neurons, it is about ten times larger, and a 600 nA signal is misread about once in a thousand decisions.

Slow read noise of 0.5 µS per cell gives √2 × 0.5 = 0.71 µS for the difference. If it is Gaussian, w21 has the wrong sign for a fraction 1.1 × 10⁻⁵ of the time. If such a reversal outlasts a few updates, the signs agree meanwhile and the pair rests until w21 becomes negative again.

A comparator offset of 0.10 µA acts as a bias of 0.10/0.20 = 0.5 µS. This is below both coupling magnitudes, so the cycle survives any combination of offset signs at the two neurons.

Mismatches between the cells can add up to more. Assume that the listed conductances were inferred from a check at 300 K and low voltage, without the wire, and scaled to 0.20 V with V0 = 0.50 V for every cell. Cells verified in place at 0.20 V would already include the first two effects below. The shifts are taken in the direction that weakens w21:

- 200 Ω of wire in series with the stronger cell only: +0.53 µS.
- A current proportional to sinh(V/V0), with V0 = 0.45 V in the weaker cell and 0.50 V in the stronger: +0.30 µS.
- An activation energy 5 meV higher in the weaker cell, on heating from 300 K to 358 K, leaving out the temperature factor common to both cells: +1.54 µS.

Added together, they leave w21 = −3.0 + 2.37 = −0.63 µS, or −0.126 µA. Solving for the three effects together, instead of adding them, gives about −0.59 µS. Either way the sign survives, but barely: the remainder is close to the comparator offset and smaller than the slow read noise of the pair. A common rise of conductance on heating, left out here, would enlarge the wire shift; a rise by a factor of about two would reverse the sign. Mismatches of the opposite sense would strengthen the cycle instead.

**Comparison with real cells**

Conductances of tens of µS, read voltages of a few tenths of a volt and oxides a few nanometres thick are roughly typical of filamentary HfO2 cells. The 2 µS target is deliberately weak, only 4% of the mean conductance. The programming error depends strongly on how carefully cells are verified. An update time of 10 ns is fast for a complete read circuit; a slower one lengthens the loop in proportion.

Real cells also break the assumption that conductances stay where they were programmed. For a later relaxation of 2.0 µS per cell, again taken as independent and Gaussian, each weight spreads by √2 × 2.0 = 2.8 µS. The two signs remain opposite if neither weight changes sign or if both do:

P = Φ(4.5/2.83) Φ(3.0/2.83) + Φ(−4.5/2.83) Φ(−3.0/2.83)
  = 0.808 + 0.008 = 0.816.

The cycling pair thus has roughly a one-in-five chance of relaxing into a pair that settles. The same process can turn a sound pair into a cycling one, so a check made immediately after programming does not certify the array for later use.

An unsettled pair also keeps its cells under read voltage. Averaged over 5 nm, 0.20 V is 0.4 MV/cm, against 1.6 MV/cm for an assumed switching voltage of 0.8 V; where the voltage drops across a shorter gap in the filament, the local fields are higher. The ratio of four does not show that very many reads are harmless; cumulative disturb has not been estimated here.

**What to do about it**

The most direct remedy is to store each reciprocal coupling once and read the same cells in both directions. The programming error then changes the stored pattern but not the symmetry. This requires a circuit that can read both ways. The cells need not conduct alike in both directions: with drives of only +V and −V, the part of a cell's current that changes sign with the drive is the same whichever way the cell is read. The remainder is a fixed bias, which can change the stored pattern but not the symmetry of the couplings. This holds when each cell receives the full drive; nonlinear cells that share a resistive line acquire some residual asymmetry. A positive gain error g_i that multiplies the whole field u_i is harmless, since sgn(g_i u_i) = sgn(u_i).

If the couplings must be stored separately, raise the weak weights relative to the cell error, or program the cells more accurately. Both increase z. Couplings too weak to be stored reliably can also be disconnected in both directions. This removes their errors, but also their intended contribution to the problem. Programming two cells to nominally equal conductances does not produce zero; it leaves a small weight of random sign. Reading back reciprocal signs finds the pairs that could cycle on their own, but the three-neuron example shows that passing this check does not guarantee settling.

A dead band can restore the guarantee. Let neuron i flip only if s_i u_i < −d. Every flip then has |u_i| > d. If

d ≥ Σ_j |A_ij| for every i,

then |a_i| ≤ Σ_j |A_ij| ≤ d < |u_i|, so every flip lowers E and the flips must end. In the worked pair, d = 3.75 µS is sufficient: neuron 2, with |u_2| = 3.0 µS, no longer flips, and neuron 1 follows it. For that pair any d above 3.0 µS already works, so the general bound is cautious.

The price is that states with moderately unstable neurons now count as settled, which can spoil the answer. In a large array the price is high. A Gaussian A_ij has mean magnitude √(2/π) σ ≈ 0.80σ, so for N = 100 and σ = 3 µS the row sum averages about 99 × 2.4 ≈ 240 µS, and the largest of the 100 row sums, which sets d, is near 280 µS. A smaller dead band may suffice in practice, but this argument does not guarantee it.

Finally, the controller needs a stopping rule. A full sweep without a flip shows that the network has settled. With a fixed update order, static weights and noiseless decisions, the return of an earlier state at the same point of the sweep, after at least one flip, proves that it never will. With noise or drift that proof is lost, and a limit on the number of sweeps is needed. A run that reaches the limit should be reported as unsettled, because the state held at that moment depends on when the clock stopped.

The numerical output below lists the currents, energies and probabilities used here.

Calculated quantities

```
HfO2 cells, rough or chosen inputs
target cells G+, G-: 51.0, 49.0 uS
target weight: 2.0 uS
programming error, one sigma per cell: 3.0 uS
G12+, G12-: 52.5, 48.0 uS
G21+, G21-: 48.5, 51.5 uS
cell errors: +1.5, -1.0, -2.5, +2.5 uS
w12, w21: +4.5, -3.0 uS
read voltage: 0.20 V
start (+1,+1), energy -0.75 uS
update neuron 2: current -0.60 uA -> (+1,-1), energy +0.75 uS
update neuron 1: current -0.90 uA -> (-1,-1), energy -0.75 uS
update neuron 2: current +0.60 uA -> (-1,+1), energy +0.75 uS
update neuron 1: current +0.90 uA -> (+1,+1), energy -0.75 uS
loop sum of (change of s)*u: 30.0 uS
update time: 10 ns
cycle time: 40 ns
probability of opposite reciprocal signs
  target 2 uS: 0.434
  target 5 uS: 0.21
  target 10 uS: 0.0183
  target 20 uS: 2.43e-06
  sampled cycling, target 2 uS: 0.434
  sampled cycling, target 5 uS: 0.212
neglected effects at neuron 2, rough inputs
signal current: 0.60 uA
temperature: 300 K
noise bandwidth: 50 MHz
thermal noise, shot noise: 9.1, 17.9 nA rms
slow read noise per cell: 0.5 uS rms
slow read noise per pair: 0.71 uS rms
chance that read noise reverses w21: 1.1e-05
comparator offset: 0.10 uA
wire resistance in one cell only: 200 ohm
  worst shift of w21: +0.53 uS
sinh voltage scales: 0.50, 0.45 V
  worst shift of w21: +0.30 uS
activation mismatch: 5 meV
  shift of w21 at 358 K: +1.54 uS
w21 after adding these three shifts: -0.63 uS
  its read current: -0.126 uA
relaxation per cell: 2.0 uS rms
  opposite signs survive: 0.816
  sampled cycling after relaxation: 0.815
oxide thickness: 5 nm; switching: 0.8 V
read, switching field: 0.4, 1.6 MV/cm
```
